# Finite drift without longitudinal diffusion: streaming carriers and the Einstein relation

A drift-diffusion calculation of a carrier packet crossing a high-field region needs two coefficients, a drift velocity and a longitudinal diffusion coefficient $D$. If only the drift velocity $v_d(F)$ is known, one must decide whether to obtain $D$ from it by writing $D=\mu kT/e$, perhaps with a raised carrier temperature. The decision fixes the predicted broadening of the packet. The motion below has a finite mobility $v_d/F$ and a wide spread of velocities, yet its $D$ is zero, so no positive temperature inserted in that formula gives the right answer.

## The counter-example

Independent carriers of mass $m$ and charge magnitude $e$ move in one dimension under a constant force $eF$, with $x$ measured along the force. Below the optical-phonon energy $E_0=\hbar\omega_0$ they are not scattered. On reaching $E_0$ a carrier emits a phonon at once, loses all its kinetic energy and restarts at rest.

The acceleration is $a=eF/m$ and the speed at threshold is $v_0=\sqrt{2E_0/m}$. A flight from rest lasts $T=v_0/a$. (From here on $T$ means this time, except in the product $kT$, where it is the temperature.) The work done by the force over its length $L$ equals the energy gained, so

$$
L=\frac{E_0}{eF}=\frac{mv_0^2}{2eF}=\frac{v_0T}{2},\qquad v_d=\frac{L}{T}=\frac{v_0}{2}.
$$

The drift velocity does not depend on the field: a stronger force shortens $L$ and $T$ in the same proportion.

Let $\theta$, between 0 and 1, be the fraction of a cycle completed at $t=0$. After a fraction $s$ of a cycle the carrier has velocity $v_0s$ and has travelled $Ls^2$ within that cycle. Write this distance as $Ls+g(s)$, with $g(s)=L(s^2-s)$. The first part adds up to uniform motion and the second returns to zero at the end of each cycle. The displacement is therefore

$$
x(t)=v_dt+\delta,\qquad \delta=g(\{\theta+t/T\})-g(\theta),
$$

where braces denote the fractional part. Put $u=\{t/T\}$. If $\theta<1-u$, the fractional part is $\theta+u$ and

$$
\frac{\delta}{L}=(\theta+u)^2-(\theta+u)-\theta^2+\theta=u(2\theta+u-1).
$$

If $\theta\ge 1-u$, it is $\theta-w$ with $w=1-u$, and

$$
\frac{\delta}{L}=(\theta-w)^2-(\theta-w)-\theta^2+\theta=w(1+w-2\theta).
$$

As $\theta$ runs from 0 to $1-u$, the first expression rises linearly from $-u(1-u)$ to $u(1-u)$. As $\theta$ runs on to 1, the second falls linearly back to $-u(1-u)$. So $|\delta|\le b$ with $b=Lu(1-u)$, whatever the initial phases.

A variance cannot exceed the mean square about any fixed point, here zero. Hence

$$
\sigma^2(t)\le L^2u^2(1-u)^2\le \frac{L^2}{16},\qquad
D=\lim_{t\to\infty}\frac{\sigma^2(t)}{2t}=0 .
$$

The bound $L^2/16$ is reached by two equal groups with phases 0 and 1/2, observed half a period after a whole number of periods: their deviations are $-L/4$ and $+L/4$.

For uniformly distributed phases the variance follows at once. Since $\delta$ is linear in $\theta$ on both pieces and sweeps the same interval on each, it is uniformly distributed between $-b$ and $b$. Such a distribution has variance $b^2/3$, so

$$
\sigma^2(t)=\frac{L^2}{3}u^2(1-u)^2 .
$$

For $t\ll T$ this is $L^2t^2/(3T^2)=v_0^2t^2/12$, the ballistic spreading of carriers with different velocities. The variance peaks at $L^2/48$ and vanishes after each full period, when every carrier has advanced by the same distance.

The definition of $D$ matters here. The instantaneous rate

$$
\frac12\frac{d\sigma^2}{dt}=\frac{L^2}{3T}\,u(1-u)(1-2u)
$$

has no long-time limit. It oscillates for ever, with zero mean over a period. The ratio $\sigma^2/(2t)$ does have a limit, and that is the $D$ used here.

## Why a velocity spread is not enough

With uniform phases the velocity is uniformly distributed from 0 to $v_0$, with variance $v_0^2/12$. Diffusion depends on how long a deviation from the mean persists. The correlation of the deviations is

$$
C(t)=v_0^2\int_0^1\left(\theta-\tfrac12\right)\left(\{\theta+u\}-\tfrac12\right)d\theta .
$$

Replace $\{\theta+u\}$ by $\theta+u$ and subtract 1 where $\theta>1-u$. The term in $u$ alone multiplies $\int_0^1(\theta-\frac12)d\theta=0$, which leaves

$$
\frac{C}{v_0^2}=\frac1{12}-\int_{1-u}^1\left(\theta-\tfrac12\right)d\theta
=\frac1{12}-\frac{u(1-u)}2 .
$$

Since $\int_0^1u(1-u)\,du=1/6$, the integral of $C$ over a period is zero. A carrier that is now slower than average will be faster later in the same cycle, and the gain cancels the loss. For this stationary ensemble $\frac12d\sigma^2/dt=\int_0^tC(t')dt'$, which reproduces the oscillating rate above.

In equilibrium the situation is different. Nondegenerate carriers in a weak, uniform force $eF$ have potential energy $-eFx$ and density $n\propto e^{eFx/kT}$. Their current vanishes, so

$$
n\mu F-D\frac{dn}{dx}=n\left(\mu F-\frac{DeF}{kT}\right)=0,
\qquad D=\frac{\mu kT}{e}.
$$

The proof needs a Boltzmann distribution with no current. Streaming carriers are driven, carry current and pass energy steadily to phonons, so the premise is absent.

Replacing the mobility $v_d/F$ by the differential mobility $\mu'=dv_d/dF$ does not rescue a temperature. Here $v_d=v_0/2$ at every field, so $\mu'=0$ as well, and $eD/\mu'$ is $0/0$.

## Numbers for a narrow wire

Take rough GaN-like values: $m=0.20\,m_0$, $E_0=92$ meV, $F=20$ kV/cm and a lattice temperature of 77 K. The threshold speed is $4.02\times10^7$ cm/s. The force supplies 2 meV per nanometre, so

$$
L=\frac{92\ \text{meV}}{2\ \text{meV/nm}}=46\ \text{nm},\qquad
T=\frac{2L}{v_0}=229\ \text{fs}.
$$

The drift velocity is $2.01\times10^7$ cm/s. The largest rms spread is $46/\sqrt{48}=6.6$ nm for uniform phases and $46/4=11.5$ nm for the worst choice of phases.

The ratio $v_d/F$ is 1006 cm²/Vs. Combined with the lattice temperature it gives $D=6.7$ cm²/s. Replacing $kT$ by $m\,\mathrm{Var}(v)=mv_0^2/12=E_0/6=15.3$ meV gives

$$
D=1006\times0.0153=15.4\ \text{cm}^2/\text{s}.
$$

After 10 ps this last value predicts an rms spread $\sqrt{2Dt}=176$ nm, whereas ideal streaming stays below 11.5 nm.

## The general statement

**Let carriers lose energy only by emitting phonons of fixed energy $E_0$, let all other collisions be elastic, and let the mean and variance of the kinetic energy stay bounded. If $N(t)$ is the number of emissions by one carrier, then**

$$
v_d=L\lim_{t\to\infty}\frac{\langle N\rangle}{t},\qquad
D=\frac{L^2}{2}\lim_{t\to\infty}\frac{\mathrm{Var}\,N}{t},\qquad L=\frac{E_0}{eF},
$$

**whenever these limits exist.** Longitudinal diffusion is then the counting noise of phonon emission, and $D$ vanishes when the variance of the count grows more slowly than time.

The proof is energy conservation. The work $eFx$ done on a carrier equals its change of kinetic energy $\Delta K$ plus the energy given to phonons:

$$
eFx=\Delta K+NE_0\quad\Longrightarrow\quad x=LN+\frac{\Delta K}{eF}.
$$

The last term has bounded mean and variance. Its covariance with $LN$ is at most the product of the two standard deviations, which grows no faster than $\sqrt t$ when $\mathrm{Var}\,N$ grows like $t$. Division by $t$ removes both contributions.

Suppose next that successive emissions are separated by independent times $t_i$ with mean $\bar t$ and variance $s^2$. After $N$ emissions

$$
t=N\bar t+\xi,\qquad \mathrm{Var}\,\xi\simeq Ns^2\simeq \frac{ts^2}{\bar t},
$$

apart from one unfinished interval. At fixed $t$, $N=(t-\xi)/\bar t$. The fluctuation of $N$, of order $\sqrt t$, alters $\xi$ only by order $t^{1/4}$, which does not affect the leading variance. Therefore

$$
\frac{\mathrm{Var}\,N}{t}\to\frac{s^2}{\bar t^{\,3}},\qquad
v_d=\frac L{\bar t},\qquad D=\frac{L^2s^2}{2\bar t^{\,3}} .
$$

Perfect streaming has $s=0$. Two kinds of randomness restore diffusion.

### Delayed emission

Let emission occur at a constant rate $1/\tau$ above threshold, with no other scattering. A carrier that passes $v_0$ and waits a further time $r$ emits at velocity $v_0+ar$. Removing $E_0$ leaves the speed

$$
w=\sqrt{(v_0+ar)^2-v_0^2}=\sqrt{2v_0ar+a^2r^2}.
$$

Let the final velocity be $\epsilon w$, with $\epsilon=\pm1$ equally likely. The velocity lost in the emission is $v_0+ar-\epsilon w$. The force supplies velocity $at$ in time $t$, and this equals the sum of the losses plus a bounded-variance end term. Each emission therefore accounts for a time

$$
t_i=T+r_i-\frac{\epsilon_iw_i}{a}.
$$

These times are independent if each new flight starts below threshold, $w<v_0$. This fails when $r>(\sqrt2-1)T$, with probability $e^{-0.414T/\tau}$, which is neglected for $\tau\ll T$.

An exponential wait has $\langle r\rangle=\tau$, $\langle r^2\rangle=2\tau^2$ and variance $\tau^2$. The term in $\epsilon$ has zero mean and is uncorrelated with $r$. Using $v_0/a=T$,

$$
\bar t=T+\tau,\qquad
s^2=\tau^2+\frac{\langle w^2\rangle}{a^2}=\tau^2+2T\tau+2\tau^2=2T\tau+3\tau^2 .
$$

Hence

$$
D=\frac{L^2(2T\tau+3\tau^2)}{2(T+\tau)^3}\;\longrightarrow\;\frac{L^2\tau}{T^2}=\frac{v_0^2\tau}{4}\qquad(\tau\ll T).
$$

The leading term $2T\tau$ comes from the velocity left after emission, which is random in both sign and size. The variance of the waiting time itself contributes only $\tau^2$. If every carrier left in the same direction, the random speed alone would still give a leading term $2(1-\pi/4)T\tau\approx0.43\,T\tau$, with corrections of relative order $\sqrt{\tau/T}$. For forward emission at $\tau/T=0.044$ the variance is $0.23\,T\tau$, and $D$ is about a quarter of its value for random signs, so the direction rule matters. A small overshoot in energy leaves a sizeable speed, because speed varies as the square root of energy.

### Elastic reversal

Now let emission be instantaneous, but let the velocity reverse at a constant rate $\nu$ below threshold. Each emission restarts the carrier at rest, so the intervals are independent. Measure velocity as $y=v/v_0$ and time in units of $T$, and put $\kappa=\nu T$. Let $M(y)$ be the mean time to reach $y=1$. During a short time $d$,

$$
M(y)=d+(1-\kappa d)M(y+d)+\kappa d\,M(-y),
$$

so $M'(y)=-1+\kappa[M(y)-M(-y)]$. Define $q=M(y)-M(-y)$ and $p=M(y)+M(-y)$. Writing the equation also at $-y$ and combining the two gives

$$
q'=-2,\qquad p'=2\kappa q .
$$

Since $q(0)=0$, $q=-2y$ and $p=p(0)-2\kappa y^2$. The condition $M(1)=0$ means $p(1)+q(1)=0$, so $p(0)=2+2\kappa$ and $M(0)=p(0)/2=1+\kappa$.

For the mean square time $S(y)$, expanding the square of the remaining time plus $d$ gives $S'(y)=-2M(y)+\kappa[S(y)-S(-y)]$. With $Q=S(y)-S(-y)$ and $P=S(y)+S(-y)$,

$$
Q'=-2p,\qquad P'=-2q+2\kappa Q .
$$

Integration from zero yields

$$
Q=-4(1+\kappa)y+\tfrac43\kappa y^3,
$$
$$
P=P(0)+2y^2-4\kappa(1+\kappa)y^2+\tfrac23\kappa^2y^4 .
$$

Setting $P(1)+Q(1)=0$ gives $P(0)=2+\frac{20}{3}\kappa+\frac{10}{3}\kappa^2$. The mean square time from rest is half of this, and

$$
\frac{s^2}{T^2}=1+\tfrac{10}3\kappa+\tfrac53\kappa^2-(1+\kappa)^2
=\tfrac43\kappa+\tfrac23\kappa^2 .
$$

With $\bar t=T(1+\kappa)$ the general formula becomes

$$
D=\frac{\nu L^2}{3}\,\frac{2+\nu T}{(1+\nu T)^3}.
$$

For rare reversals $D\to\frac23\nu L^2$. A reversal at velocity $v$ costs an extra time $2v/a$ while the carrier slows down and regains its speed.

## The limit has no unique temperature

Both kinds of randomness can be made weak, and $eD/\mu'$ can be followed towards $0/0$. With delay alone, $v_d=(v_0/2)/(1+\tau/T)$. Since $\tau/T\propto F$ at fixed $\tau$,

$$
\mu'=-\frac{v_d}{F}\frac{\tau}{T+\tau},\qquad
\frac{eD}{\mu'}=-E_0\frac{2T+3\tau}{2(T+\tau)}\to-E_0 .
$$

With reversal alone, $v_d=(v_0/2)/(1+\kappa)$. Here $\kappa\propto1/F$ at fixed $\nu$, so

$$
\mu'=\frac{v_d}{F}\frac{\kappa}{1+\kappa},\qquad
\frac{eD}{\mu'}=E_0\frac{2+\kappa}{3(1+\kappa)}\to\frac{2E_0}{3}.
$$

The ideal motion is the same in both limits, but the ratios differ even in sign. Neither ratio contains the lattice temperature.

The opposite limit, $\kappa\gg1$, is also instructive. There $v_d\to eF/(2\nu m)$, an ohmic law, while $eD/\mu'\to E_0/3$. An ohmic drift law alone does not establish equilibrium: in this model elastic collisions cannot cool the carriers, which still heat up until they reach $E_0$.

Simulated trajectories, built from the acceleration and collision rules alone, test these results. For $\tau/T=0.05$ without reversal, simulation and formula both give $D/(v_0^2T)=0.0116$, and both give $eD/(\mu'E_0)=-1.02$. For $\nu T=0.30$ with instant emission, $D/(v_0^2T)$ is 0.0267 in the simulation and 0.0262 from the formula, a difference of 2 percent. The corresponding ratios $eD/(\mu'E_0)$ are 0.60 and 0.59.

## How close the wire comes to zero diffusion

Give the example a mean emission delay of 10 fs and a momentum relaxation time $\tau_m=1$ ps. A reversal changes $v$ by $-2v$, so $d\langle v\rangle/dt=a-2\nu\langle v\rangle$ and $\nu=1/(2\tau_m)$. Then $\tau/T=0.0437$ and $\nu T=0.1144$.

Delay alone gives $D=3.8$ cm²/s. Reversal alone gives 5.4 cm²/s. Together they give 7.8 cm²/s in the simulation, with a sampling error of 0.06 cm²/s, and a drift velocity of $1.75\times10^7$ cm/s.

The joint value is below the sum of 9.2 cm²/s. An estimate that adds the variances and the mean delays comes close to the simulated value, slightly below it:

$$
\frac{s^2}{T^2}\approx0.093+0.161=0.254,\qquad
\frac{\bar t}{T}\approx1+0.0437+0.1144=1.158,
$$

$$
D\approx\frac{L^2}{2T}\,\frac{0.254}{1.158^3}\approx7.6\ \text{cm}^2/\text{s}.
$$

Each process lengthens the mean interval, which reduces the diffusion caused by the other.

The result is half the value obtained from $E_0/6$, and it lies near the 6.7 cm²/s obtained from the lattice temperature. That closeness is accidental, since the model with these fixed scattering times contains no lattice temperature. The equilibrium low-field value, $kT\tau_m/m=58$ cm²/s, is much too large. After 10 ps the simulated $D$ implies an rms spread of 125 nm, so this wire is far from the ideal bound.

The size of the departure can be judged beforehand. Relative to the $E_0/6$ estimate, $v_0L/12=v_0^2T/24$, the leading contributions are

$$
\frac{v_0^2\tau/4}{v_0^2T/24}=\frac{6\tau}{T},\qquad
\frac{2\nu L^2/3}{v_0L/12}=\frac{8\nu L}{v_0}=4\nu T .
$$

Near-zero diffusion therefore needs $6\tau\ll T\ll1/(4\nu)$, which is stricter than $\tau\ll T\ll1/\nu$. In the example the two ratios are 0.26 and 0.46.

The mass and phonon energy are rough values for GaN. The 10 fs delay is the scale of its polar emission rate, not a computed delay at threshold. The one-dimensional geometry and the 1 ps relaxation time are assumptions, and the latter is optimistic for a wire thin enough to keep one subband: a square wire with hard walls must be narrower than 7.8 nm for the next subband to lie above $E_0$. In bulk material the carriers also move across the field, which this model omits. That does not raise the longitudinal diffusion: with the same $\tau$ and $\tau_m$ and isotropic final directions in three dimensions, $D$ falls to about 3.6 cm²/s. In the delay term, only the component of the leftover velocity along the field counts, and its mean square is a third of the total. A real wire also has an emission rate that varies with energy and peaks near threshold. A golden-rule estimate with bulk polar phonons gives a mean delay of 3 to 4 fs in a 7.8 nm wire and a delay contribution to $D$ of about 1.3 cm²/s instead of 3.8; in bulk GaN, where the rate vanishes at threshold, the delay at this field is about 25 fs. The collision broadening $\hbar/\tau=66$ meV is comparable with $E_0$, so the sharp threshold of the semiclassical picture is doubtful, and 7.8 cm²/s is an indication of size.

A higher lattice temperature makes phonon absorption more frequent. If the coupling and the density of final states are taken to be the same as for emission, the absorption time is $\tau e^{E_0/kT_L}$, where $T_L$ is the lattice temperature. This is 10.5 ns at 77 K, far longer than a cycle, but 351 fs at 300 K. At room temperature a carrier would absorb a phonon during a 229 fs flight with probability $1-e^{-229/351}\approx0.48$, and at that rate the streaming would be much less regular. This estimate is probably too high for a wire, because absorption ends above $E_0$, where the one-dimensional density of states is lower than near the band bottom, where emission ends.

Nonparabolicity has a different status. In a band rising monotonically to $E_0$ at momentum $p_0$, the momentum grows uniformly in time, so

$$
v_d=\frac1{p_0}\int_0^{p_0}\frac{dE}{dp}\,dp=\frac{E_0}{p_0}.
$$

For $E(1+\alpha E)=p^2/2m$ with $\alpha=(1-m/m_0)^2/E_g$ and a gap of 3.4 eV, the drift velocity falls by 0.85 percent when energy is counted from the bulk band edge, and by about 2 percent in a 7.8 nm wire, where confinement lifts the subband. The motion remains periodic and $D$ remains zero.

Several other neglected effects can be estimated. At $10^5$ carriers per cm the mean state occupation is 0.045, and the Coulomb energy at the mean spacing is 1.6 meV. Both are small, but carriers that pass close to each other interact more strongly, and the model omits such encounters. The field is 0.0067 of a rough 3 MV/cm breakdown field, and the interband tunnelling exponent is about 5600. The values used are collected in the numerical output below.

For the packet calculation, $D$ should come from displacement variance or from emission-counting noise under the stated scattering conditions. A drift-velocity curve alone does not contain it.

## Table of computed values

```
TESTS (simulation; formula)
correlation integral / (v0^2 T): -4.2e-06
worst-phase variance / L^2: 0.0625
test tau/T: 0.05; test nu*T: 0.30
D/(v0^2 T), delay: 0.0116; 0.0116
D/(v0^2 T), reversal: 0.0267; 0.0262
eD/(mu' E0), delay: -1.02; -1.02
eD/(mu' E0), reversal: 0.60; 0.59
EXAMPLE INPUTS
mass: 0.20 m0
phonon energy: 92 meV
field: 20 kV/cm
lattice temperature: 77 K
emission delay: 10 fs
momentum relaxation time: 1.0 ps
IDEAL STREAMING
threshold speed v0: 4.023e+07 cm/s
period T: 228.7 fs
frequency 1/T: 4.37 THz
distance per cycle L: 46.0 nm
drift velocity: 2.011e+07 cm/s
largest rms spread, uniform phases: 6.64 nm
largest rms spread, any phases: 11.50 nm
MISTAKEN EINSTEIN VALUES
chord mobility: 1006 cm2/Vs
m Var(v) = E0/6: 15.33 meV
D, chord mobility and lattice kT: 6.67 cm2/s
D, chord mobility and E0/6: 15.42 cm2/s
D, low-field equilibrium: 58.4 cm2/s
rms spread at 10 ps from E0/6 value: 176 nm
WITH RANDOMNESS
tau/T: 0.0437; nu*T: 0.1144
D, emission delay only: 3.79 cm2/s
D, elastic reversal only: 5.39 cm2/s
D, both, simulated: 7.8 cm2/s
sampling error of that D: 0.06 cm2/s
drift, both, simulated: 1.75e+07 cm/s
rms spread at 10 ps, both: 125 nm
NEGLECTED EFFECTS
phonon absorption time at 77 K: 10.5 ns
phonon absorption time at 300 K: 351 fs
band gap used: 3.4 eV
drift change, nonparabolic band: -0.85 %
collision broadening hbar/tau: 66 meV
square wire width for one subband: below 7.8 nm
line density used: 1e+05 per cm
mean state occupation: 0.045
relative permittivity used: 9
Coulomb energy at mean spacing: 1.60 meV
rough breakdown field used: 3 MV/cm
field / breakdown field: 0.0067
interband tunnelling exponent: 5641
```
